\section*{Why bevelled domain-wall nuclei have low barriers: a PbTiO3-like model}

\section{Two barriers for the same wall}

In a field of $0.5$ MV/cm, a model wall with rough PbTiO$_3$ parameters needs $6.3$ eV to form a sharp nucleus of the Miller--Weinreich kind, but $0.34$ eV to form a nucleus with gradual sides. At 300 K these are $244\,k_BT$ and $13\,k_BT$. The wall energy, polarization, field and permittivities are the same in both cases. What differs is the way in which the polarization passes from the reversed patch to its surroundings.

The wall is a $180^\circ$ wall with normal $x$, and the polarization is $P_z=P_0p$, with $p$ running from $-1$ to $1$. Lattice planes lie a distance $a$ apart along $x$. A nucleus is a patch of wall that has moved forward by up to one spacing. The sharp nucleus is a rhombus in the $yz$ plane, made of two triangles base to base, with full height $a$ and vertical sides.

One triangle on an ideal electrode is half of this rhombus. The rhombus is even in $z$ and its bound charge is odd, so the potential vanishes on $z=0$, and a metal plane there changes nothing. Each half holds half the energy. The same holds for the bevelled nucleus, so the electrode barriers are $3.16$ and $0.17$ eV. All other energies below are for the full bulk nucleus.

The algebra uses atomic units ($e=4\pi\varepsilon_0=1$). Numbers are in eV and \AA, with fields in MV/cm.

\section{What a displaced wall costs}

Let the local and gradient energy density be $A(1-p^2)^2+\tfrac12 g|\nabla p|^2$. For a flat wall, $p=\tanh(x/\delta)$ has $p'=(1-p^2)/\delta$. It solves the stationarity equation when $\delta^2=g/(2A)$, because then $\tfrac12gp'^2=A(1-p^2)^2$ at every point, which is the first integral of that equation. Half of the wall energy is therefore gradient energy and half is local:
\begin{equation}
\sigma=\int g p'^2dx=\frac{g}{\delta^2}\int\mathrm{sech}^4\frac{x}{\delta}\,dx=\frac{4g}{3\delta}.
\end{equation}

Now let the wall position vary, $p=\tanh\{[x-u(y,z)]/\delta\}$, with a rigid profile. Since $\partial_yp=-p'\partial_yu$, and likewise for $z$, the added energy per area is
\begin{equation}
\tfrac12|\nabla u|^2\int gp'^2dx=\tfrac12\sigma|\nabla u|^2 .
\end{equation}
It is all gradient energy.

The planes are discrete, so a wall centred on a plane costs more than one centred between planes. I take the lowest harmonic of this pinning,
\begin{equation}
V(u)=V_P\sin^2(\pi u/a).
\end{equation}
It is called local below because it depends on $u$ and not on its slope, although microscopically it also contains plane-to-plane gradient energy.

The field has magnitude $E$ and points along $-z$, the direction of the domain that grows with $u$. Moving the wall by $v$ reverses $2P_0$ over a thickness $v$, which contributes $-2P_0Ev$ per area. With $f=2P_0E$, the flat wall rests at $u_0$, where $V'(u_0)=f$:
\begin{equation}
\frac{\pi V_P}{a}\sin\frac{2\pi u_0}{a}=2P_0E,\qquad E_c=\frac{\pi V_P}{2aP_0}.
\end{equation}
Above $E_c$ there is no resting position and no barrier. From here on $v=u-u_0$.

\section{The bound charge}

The charge density is $-\partial_zP_z$. Integrated through the wall it gives $2P_0\,\partial_zu$ per area. It is spread in $x$ with weight $w(x)=\mathrm{sech}^2(x/\delta)/(2\delta)$. I neglect the variation of $u$ in the position of this layer.

The surroundings have permittivity $\varepsilon_t$ across $z$ and $\varepsilon_z$ along it. For in-plane wavevector $\mathbf q$, integrating the Coulomb kernel over $k_x$ gives
\begin{equation}
\int\frac{dk_x}{2\pi}\frac{4\pi e^{ik_xX}}{\varepsilon_t(k_x^2+\kappa^2)}=\frac{2\pi}{\varepsilon_t\kappa}e^{-\kappa|X|},\qquad \kappa^2=q_y^2+\frac{\varepsilon_z}{\varepsilon_t}q_z^2 .
\end{equation}
Hence
\begin{equation}
E_{\rm dep}=\frac12\int\!\frac{d^2q}{(2\pi)^2}\,(2P_0q_z)^2|v_{\mathbf q}|^2\,\frac{2\pi S}{\varepsilon_t\kappa},
\label{dep}
\end{equation}
where $S$ is the mean of $e^{-\kappa|x-x'|}$ over $w(x)w(x')$.

To find $S$, measure $x$ in units of $\delta/2$ and put $b=\kappa\delta/2$. The weight becomes $F'(s)$ with $F=1/(1+e^{-s})$. Define
\begin{equation}
G(t)=\int F(s)[1-F(s+t)]ds=\int_0^\infty\!\frac{dr}{(1+r)(1+e^tr)}=\frac{t}{e^t-1},
\end{equation}
using $r=e^s$. Two derivatives in $t$ and one integration by parts give $G''(t)=\int F'(s)F'(s+t)ds$, the distribution of separations. With $G(0)=1$ and $G'(0)=-\tfrac12$,
\begin{align}
S&=2\int_0^\infty G''e^{-bt}dt=-2G'(0)-2bG(0)+2b^2\!\int_0^\infty\!\frac{te^{-bt}}{e^t-1}dt\nonumber\\
&=1-2b+2b^2\sum_{m\ge1}\frac1{(m+b)^2}=1-2b+2b^2\psi'(1+b).
\end{align}
The sum follows from $1/(e^t-1)=\sum_m e^{-mt}$, and $\psi'$ is the trigamma function. Long waves have $S\to1$. For short waves $S$ falls as $1/(3b)$, so a thick wall softens the charge of abrupt features.

\section{A vertical side against a bevelled one}

A vertical side of height $a$ is a strip of ordinary wall and costs $\tau=\sigma a$ per length. A gradual side running along $z$ carries no charge. At zero field its energy per length can be written as a square plus a remainder:
\begin{equation}
\int\!\Big[\frac{\sigma}{2}u'^2+V\Big]dy=\int\!\frac12\big(\sqrt\sigma\,u'-\sqrt{2V}\big)^2dy+\int_0^a\!\sqrt{2\sigma V}\,du .
\end{equation}
The square vanishes for the best profile, leaving
\begin{equation}
\beta=\sqrt{2\sigma V_P}\int_0^a\sin\frac{\pi u}{a}\,du=\frac{2a}{\pi}\sqrt{2\sigma V_P}.
\end{equation}
The profile obeys $u'=\sqrt{2V_P/\sigma}\,\sin(\pi u/a)$, so $u=(2a/\pi)\arctan e^{y/\ell}$ with $\ell=(a/\pi)\sqrt{\sigma/2V_P}$. A wider side has less gradient energy but holds more wall at unfavourable positions, and $\ell$ is the compromise.

The example takes $a=4$ \AA, $\sigma=0.008$ eV/\AA$^2$ and $V_P=0.001$ eV/\AA$^2$. Then $\tau=0.032$ eV/\AA, $\beta=0.0102$ eV/\AA\ and $\ell=2.55$ \AA. The ratio $\beta/\tau=(2/\pi)\sqrt{2V_P/\sigma}=0.32$ is small because moving the wall between planes costs much less than making new wall. The advantage would be gone at $V_P=\pi^2\sigma/8$. There $\ell=2a/\pi^2=0.8$ \AA, well below a lattice spacing, and the continuum description has already failed.

\section{The sharp nucleus}

Let the rhombus have half-diagonals $c$ along $y$ and $l$ along $z$. Its area is $2cl$ and its perimeter is $4\sqrt{c^2+l^2}$. The pinning energy is the same at $u_0$ and $u_0+a$, so
\begin{equation}
E_{\rm sharp}=4\tau\sqrt{c^2+l^2}+E_{\rm dep}-2Fcl,\qquad F=fa=2P_0Ea .
\end{equation}
Equation~(\ref{dep}) applies with two changes. The charge now fills the height $a$ uniformly, so $S$ is replaced by
\begin{equation}
\frac{2}{a^2}\int_0^a(a-X)e^{-\kappa X}dX=\frac{2(\kappa a-1+e^{-\kappa a})}{(\kappa a)^2}.
\end{equation}
The transform of the shape follows from the variables $y/c\pm z/l$, each of which runs from $-1$ to $1$ with Jacobian $cl/2$:
\begin{equation}
v_{\mathbf q}=2acl\,\frac{\sin\alpha_+}{\alpha_+}\frac{\sin\alpha_-}{\alpha_-},\qquad \alpha_\pm=\tfrac12(q_yc\pm q_zl).
\end{equation}

Each side carries charge $\pm2P_0ac$. When $l\gg c$ this charge lies along a length of about $l$, so $E_{\rm dep}\approx Dc^2/l$, where $D$ varies only logarithmically with size. I treat $D$ as constant and fix $s=cl$. The cost is then
\begin{equation}
4\tau l+\frac{Ds^2}{l^3},
\end{equation}
which is least when $4\tau=3Ds^2/l^4$. The charge term is then one third of the edge term, and the total cost is
\begin{equation}
\frac{16}{3}\tau l=B\sqrt s,\qquad B=\frac{16\tau}{3}\Big(\frac{3D}{4\tau}\Big)^{1/4}.
\end{equation}
The energy $B\sqrt s-2Fs$ has its maximum at $\sqrt s=B/4F$, where
\begin{equation}
E^*=\frac{B^2}{8F}=\frac{16}{3\sqrt3}\,\frac{\tau^{3/2}D^{1/2}}{2P_0Ea}.
\label{mw}
\end{equation}
This is a saddle: a minimum in shape and a maximum in size. In a thermal rate $e^{-E^*/k_BT}$, the factor $1/E$ gives the exponential form of the Merz law.

With $P_0=75\ \mu$C/cm$^2$, $\varepsilon_t=100$ and $\varepsilon_z=50$, the saddle without the long-triangle approximation lies at $c=25$ \AA\ and $l=74$ \AA. Its energy is
\begin{equation}
5.01+5.01+3.29-6.99=6.32\ \text{eV},
\end{equation}
for gradient, local, depolarization and field energy. The charge term was computed from thin charged ribbons and gives $3.285$ eV. The Fourier integral for the same shape gives $3.297$ eV. Both values carry numerical errors of up to about 1\%.

Equation~(\ref{mw}), with $D$ taken from this saddle, gives $5.83$ eV, or 8\% less. Replacing the side length, 78 \AA, by $l$ removes $4\tau(\sqrt{c^2+l^2}-l)=0.53$ eV, slightly more than the gap of $0.48$ eV. The shift of the saddle returns the difference.

\section{No sharp outline is good enough}

A better outline might seem to be the remedy. Consider any sharp patch of full height and area $\mathcal A$, and drop its depolarization energy, which cannot be negative. Its perimeter is at least $2\sqrt{\pi\mathcal A}$, so
\begin{equation}
E\ge2\tau\sqrt{\pi\mathcal A}-F\mathcal A .
\end{equation}
Growth must pass through every area, including the one that maximizes the right side, $\sqrt{\mathcal A}=\sqrt\pi\,\tau/F$. Therefore
\begin{equation}
E^*_{\rm sharp}\ge\frac{\pi(\sigma a)^2}{2P_0Ea}=1.72\ \text{eV}.
\end{equation}
The bevelled nucleus, at $0.34$ eV, lies far below this bound. Its advantage cannot come from the outline alone, nor from removing the depolarization energy of a sharp patch. Nor is a lower height enough. A patch of height $h$ with vertical sides has edge energy $\sigma h$ and gains $fh-V(u_0+h)+V(u_0)$ per area, so the same argument gives
\begin{equation}
E^*\ge\frac{\pi(\sigma h)^2}{fh-V(u_0+h)+V(u_0)}
\end{equation}
wherever the gain is positive. The right side is least near $h=3.2$ \AA, where it is still about $1.4$ eV. At this pinning strength the vertical sides themselves have to go.

\section{The bevelled critical nucleus}

For the gradual nucleus I impose no shape. The energy is minimized over $v(y,z)$, even in $y$ and $z$, at fixed $N=\int v^2\,dy\,dz$. The constrained minimum obeys $\delta E/\delta v=\mu v$, and therefore $dE/dN=\mu/2$. Where $E(N)$ is greatest, $\mu=0$ and the full stationarity equation holds. The state found has one negative curvature among even displacements, and the constrained minima at $0.4$, $0.7$, $1.3$ and $1.7$ times its $N$ have lower energy.

This nucleus reaches a height of $3.1$ \AA, less than one spacing. Its full width at half height is 13 \AA\ along $y$ and 38 \AA\ along $z$. Its sides fall from 90\% to 10\% of the peak over 7 \AA\ and 21 \AA, so there is hardly a flat top. Its energy is
\begin{equation}
0.267+0.709+0.193-0.830\simeq0.34\ \text{eV},
\end{equation}
in the same order as before. The third decimal is not converged: a different periodic box moves the depolarization term by about $0.003$ eV and the barrier by up to $0.002$ eV. Computing the gradient and depolarization energies from the full three-dimensional polarization field, with the height variation of the charge included, gives $0.267$ and $0.193$ eV again.

The large local term needs care. At the rest position $V'(u_0)=f$, so the part of the pinning energy linear in $v$ is $f\int v$, which cancels the field energy. Only the sum has a direct meaning, and it is $0.709-0.830=-0.121$ eV.

Its sign follows from scaling. Stretch $y$ and $z$ together by a factor $\lambda$. The gradient energy is unchanged, because the area grows as $\lambda^2$ while squared slopes fall as $\lambda^{-2}$. Local and field energies grow as $\lambda^2$. Stationarity at $\lambda=1$ requires
\begin{equation}
2(E_{\rm loc}+E_{\rm field})+\frac{dE_{\rm dep}}{d\lambda}\Big|_{\lambda=1}=0 .
\end{equation}
With $S=1$ the charge energy would grow as $\lambda$. Since $S$ increases for longer waves, it grows faster, so the sum is negative. Without depolarization the sum is zero and the barrier equals the gradient energy. That neutral nucleus has a barrier of $0.11$ eV.

\section{Term by term at equal volume}

The two critical nuclei differ in size, so their parts do not show where the saving arises. A fairer comparison holds both the field and the reversed volume fixed, here at 1773 \AA$^3$, so that the field gain is $0.83$ eV for both. The best sharp rhombus of this volume has $c=9.4$ \AA\ and $l=23.6$ \AA.

\begin{center}
\begin{tabular}{lccc}
energy (eV) & sharp & bevelled & saving\\
gradient & 1.63 & 0.27 & 1.36\\
local & 1.63 & 0.71 & 0.92\\
depolarization & 1.06 & 0.19 & 0.86
\end{tabular}
\end{center}

The savings were taken before rounding. The sharp depolarization energy comes from a Fourier sum that is good to about 2\%. The gradient term gives the largest saving, but all three matter. The split between the first two rows relies on counting pinning as local.

The depolarization energy falls by a factor of about $5.5$. The positive charge at one end is $2P_0\int v(y,0)\,dy$. Integrating the profile gives about $37$ \AA$^2$, against $2ac=75$ \AA$^2$ for the rhombus. The squared ratio, $0.24$, suggests that the smaller charge of a lower and narrower front accounts for a factor of about four. The $37$ \AA$^2$ is a net value that includes negative wings; the positive part alone is $41$ \AA$^2$. With $S=1$ the bevelled charge energy would be $0.26$ eV, so the thickness of the wall is worth a factor of $1.3$, about the size of the remainder, while the charge of the rhombus is spread only over the height $a$. This division is an estimate.

Bevelling does not abolish depolarization. A step of full height carries $2P_0a$ per unit length along $y$ however gradual it is. Even here the charge raises the barrier from $0.11$ to $0.34$ eV, and it draws the nucleus out along the polar axis.

A hybrid separates the causes in another way. Keep the sharp charges but give the sides the bevelled edge energy $\beta$. The barrier drops from $6.3$ to about $1.05$ eV. Equation~(\ref{mw}) predicts most of this, since $(\beta/\tau)^{3/2}=0.18$. The hybrid nucleus is only a few spacings wide, so its thin-ribbon charge energy is rough. The remaining drop to $0.34$ eV comes from letting charge, height and sides relax together.

\section{Dependence on field}

At $0.4$, $0.5$ and $0.6$ MV/cm the sharp barrier is $8.1$, $6.3$ and $5.2$ eV. The product with the field changes by only about 4\%, as equation~(\ref{mw}) suggests. The bevelled barrier is $0.55$, $0.34$ and $0.20$ eV, a much faster fall than $1/E$. These fields are not small beside $E_c=0.84$ MV/cm, where the flat wall loses stability.

The neutral nucleus shows in the simplest case how the barrier closes. Put $\theta=2\pi u_0/a$, so that $\sin\theta=E/E_c$. For small $v$ the pinning and field energy per area is $\tfrac12mv^2-\tfrac16\gamma v^3$, with
\begin{equation}
m=\frac{2\pi^2V_P}{a^2}\cos\theta,\qquad \gamma=\frac{4\pi^3V_P}{a^3}\sin\theta .
\end{equation}
Measuring $v$ in units of $m/\gamma$ and length in units of $\sqrt{\sigma/m}$ puts the common factor $\sigma(m/\gamma)^2$ in front of every term. Close to $E_c$, therefore,
\begin{equation}
E^*_{\rm neutral}\propto\sigma\frac{a^2}{4\pi^2}\cot^2\theta=\frac{\sigma a^2}{4\pi^2}\Big(\frac{E_c^2}{E^2}-1\Big),
\end{equation}
which vanishes linearly at $E_c$. The linear law holds only without depolarization. The charged barrier also vanishes at $E_c$, but its long waves cost an extra energy proportional to $q_z^2/\kappa$, which changes the scaling. The full-height sharp nucleus cannot show such a closing, since its height is fixed at $a$. Between $0.4$ and $0.6$ MV/cm the bevelled barrier is still nearly a straight line in $1/E$: its slope is $0.42$ eV MV/cm over the lower interval and $0.41$ over the upper one. A Merz law with a free prefactor would therefore fit this range well. The line does not pass through the origin, however, so the slope is about two and a half times the product of barrier and field at $0.5$ MV/cm, which is $0.17$ eV MV/cm. A fitted activation field would thus overestimate the barrier if it were simply divided by the field.

\section{Against real PbTiO$_3$}

The polarization and wall energy are rough typical values for PbTiO$_3$. The field is one for thin films and is high for a bulk crystal. The permittivities are rough, and the pinning energy is the least certain input. A relaxed chain of planes with $\delta=3$ \AA\ gives $0.0011$ eV/\AA$^2$, close to the value used, although its wall energy, $0.0068$ eV/\AA$^2$, is 15\% below $\sigma$, and the result depends steeply on the wall width: the same chain gives $0.0035$ eV/\AA$^2$ at $\delta=2$ \AA\ and $0.0005$ eV/\AA$^2$ at $\delta=3.6$ \AA. Doubling $V_P$ at the same field raises the bevelled barrier to $0.96$ eV. Halving both permittivities gives $0.50$ eV, against $9.2$ eV for the sharp nucleus. Weaker pinning acts the other way: $V_P=0.0007$ eV/\AA$^2$ gives $0.11$ eV, and below about $0.0006$ eV/\AA$^2$ the flat wall is itself unstable at this field, so no barrier is left. The size of the low barrier is therefore not a prediction for PbTiO$_3$. First-principles work puts the difference between Ti-centred and Pb-centred walls near $37$ mJ/m$^2$, or $0.0023$ eV/\AA$^2$, more than twice the value used; the bevelled barrier is then $1.13$ eV. At $V_P=0.0035$ eV/\AA$^2$ it is $1.75$ eV, still well below the $6.3$ eV of the rhombus but no longer below the $1.72$ eV bound for an uncharged sharp patch. There $\ell=1.4$ \AA, and the continuum description is poor.

Smaller effects were sized as well. Doubling the gradient stiffness along $z$ gives $0.36$ eV. The largest wall slope is $0.44$, and using the true area of the tilted wall changes the gradient energy by $-0.007$ eV. The lateral lattice would modulate the energy of a straight step by about 9\% of $\beta$ if its profile stayed rigid, and by about 6\% if it relaxes. With the gradient energy taken on a square lateral lattice of spacing $a$, the barrier of the nucleus is $0.31$ to $0.32$ eV, depending on where its centre sits. Thermal motion at 300 K displaces the flat wall by $0.6$ to $0.7$ \AA\ rms, which is not negligible beside $a$. Averaging the pinning over Gaussian fluctuations of this size multiplies $V_P$ by $e^{-2\pi^2\langle\delta u^2\rangle/a^2}\approx0.6$. That brings it to about $0.0006$ eV/\AA$^2$, the value at which the flat wall is unstable at $0.5$ MV/cm. Carried to self-consistency, this harmonic estimate keeps the wall pinned only below $0.3$ to $0.4$ MV/cm. The estimate is crude, but it shows that $0.34$ eV is a zero-temperature energy which thermal motion may largely remove, so $13\,k_BT$ is not a rate exponent.

Real films also break the assumption of a perfect wall. If defects acted as a uniform doubling of the pinning, the barrier would move to the $0.96$ eV quoted above. Isolated defects, strain and nonlinear dielectric response lie outside this model, and their effect is not estimated here. The numerical output lists the values used.

\section*{Numbers as computed}
\begin{verbatim}
polarization P0: 75 uC/cm2
plane spacing a: 4.0 A
wall energy sigma: 0.0080 eV/A^2
wall half-width delta: 3.0 A
pinning energy V_P: 0.0010 eV/A^2
pinning from relaxed planes: 0.00111 eV/A^2
permittivity across, along z: 100, 50 (no unit)
field: 0.5 MV/cm
field where flat wall loses stability: 0.839 MV/cm
rest shift u0 of flat wall: 0.407 A
sharp edge energy sigma*a: 0.0320 eV/A
bevelled edge energy beta: 0.0102 eV/A
bevel length: 2.55 A
SHARP half-diagonals c, l: 25.2, 74.1 A
SHARP gradient energy: 5.010 eV
SHARP local energy: 5.010 eV
SHARP depolarization energy: 3.285 eV
SHARP depolarization, Fourier check: 3.297 eV
SHARP field energy: -6.988 eV
SHARP barrier, bulk: 6.316 eV
SHARP barrier, long-triangle formula: 5.834 eV
BEVEL gradient energy: 0.267 eV
BEVEL local (pinning) energy: 0.709 eV
BEVEL depolarization energy: 0.193 eV
BEVEL field energy: -0.830 eV
BEVEL barrier, bulk: 0.338 eV
barrier ratio sharp/bevel: 18.7 (no unit)
electrode halves, sharp, bevel: 3.158, 0.169 eV
bulk barriers/kT at 300 K, sharp, bevel: 244, 13.1
BEVEL peak displacement v: 3.10 A
BEVEL along y: full half-height width 13.1 A, 90-10% side 7.2 A
BEVEL along z: full half-height width 38.2 A, 90-10% side 21.0 A
lowest two scaled curvatures: -0.149, 0.224 (no unit)
equal reversed volume: 1773 A^3
equal volume, sharp c, l: 9.4, 23.6 A
equal volume, sharp gradient, local: 1.628, 1.628 eV
equal volume, sharp depolarization: 1.055 eV
control: least barrier of any sharp outline: 1.718 eV
control: sharp charges, bevelled edge energy: 1.059 eV
control: bevel without depolarization: 0.113 eV
0.4 MV/cm, sharp, bevel: 8.080, 0.550 eV
0.6 MV/cm, sharp, bevel: 5.160, 0.202 eV
half permittivity, sharp, bevel: 9.187, 0.502 eV
double pinning, bevel: 0.959 eV
double gradient stiffness along z, bevel: 0.364 eV
finer mesh shift of bevel barrier: -0.00007 eV
larger box shift of bevel barrier: -0.00165 eV
3D field check, gradient, depolarization: 0.267, 0.193 eV
largest wall slope: 0.44 (no unit)
steep-slope change of gradient energy: -0.007 eV
lateral lattice pinning of a step / beta: 9.4 %
thermal rms wall displacement, 300 K: 0.63 A
\end{verbatim}
